# One output mode collects at most 1/N of equal incoherent inputs: test program

```python
# Result under test: a passive linear device puts at most P, a fraction 1/N,
# of N equal mutually incoherent same-frequency inputs into one output mode.
# P: mean power per input; N: number of inputs; |amplitude|^2 is power.
# A device matrix maps input amplitudes to output amplitudes; its row for
# one output holds the collection amplitudes of that output mode.
import itertools
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

rng = np.random.default_rng(7)


def coupler(size, first, second, angle):
    """Coupled-mode evolution of two guides; sin(angle)^2 crosses over."""
    coupling = np.zeros((size, size))
    coupling[first, second] = coupling[second, first] = 1.0
    return expm(-1j * angle * coupling)


def combiner_tree(size, angle=np.pi / 4):
    """Binary tree of couplers; output port 0 is the adder output."""
    device = np.eye(size, dtype=complex)
    step = 1
    while step < size:
        for first in range(0, size, 2 * step):
            device = coupler(size, first, first + step, angle) @ device
        step *= 2
    return device


def output_samples(device, powers, phase_factors):
    fields = phase_factors * np.sqrt(powers)
    return np.abs(fields @ device[:, :len(powers)].T) ** 2


def incoherent_output(device, powers):
    """Average over phase sets for which every cross term cancels."""
    n = len(powers)
    index = np.arange(n)
    phases = np.exp(2j * np.pi * np.outer(index, index) / n)
    return output_samples(device, powers, phases).mean(axis=0)


def random_hermitian(size):
    m = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    return (m + m.conj().T) / 2


# Example inputs: rough values for Ge2Sb2Te5 cells on silicon nitride guides
N = 4
P = 0.10                                  # mW
wavelength = 1550e-9                      # m
cell_T = np.array([0.90, 0.80, 0.70, 0.60])
equal = np.full(N, P)
tree = combiner_tree(N)

# Four-input adder: independent phases on a complete quarter-turn grid
phase_grid = np.array(list(itertools.product([1, 1j, -1, -1j], repeat=N)))
samples = output_samples(tree, equal, phase_grid)
mean_ports = samples.mean(axis=0)
assert np.allclose(mean_ports, P, rtol=1e-11)
assert np.allclose(samples.sum(axis=1), N * P, rtol=1e-11)
coherent_max, coherent_min = samples[:, 0].max(), samples[:, 0].min()
assert np.isclose(coherent_max, N * P) and coherent_min < 1e-12

# Size dependence from explicitly assembled coupler trees
tree_fractions = {}
for size in (2, 4, 8, 16):
    powers = np.full(size, P)
    fraction = incoherent_output(combiner_tree(size), powers)[0] / powers.sum()
    tree_fractions[size] = fraction
    assert np.isclose(fraction, 1 / size, rtol=1e-10)

# Arbitrary lossless devices: each of N outputs receives exactly P
for size in (2, 3, 5):
    for _ in range(30):
        device = expm(-1j * random_hermitian(size))
        assert np.allclose(incoherent_output(device, np.full(size, P)), P)

# Absorbing devices with an extra empty input; equal and unequal powers
delivered = P * cell_T
largest_equal = largest_unequal = 0.0
for _ in range(400):
    m = rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5))
    absorption = 0.01 * m @ m.conj().T
    device = expm(-1j * random_hermitian(5) - absorption)
    largest_equal = max(largest_equal, incoherent_output(device, equal).max())
    largest_unequal = max(largest_unequal,
                          incoherent_output(device, delivered).max())
assert largest_equal <= P * (1 + 1e-10)
assert largest_unequal <= delivered.max() * (1 + 1e-10)

# Partial coherence: mix a phase-locked ensemble with a random-phase one
gamma = 0.10
locked = tree[0].conj() / np.abs(tree[0])
fields_random = phase_grid * np.sqrt(P)
random_J = fields_random.T @ fields_random.conj() / len(phase_grid)
locked_J = P * np.outer(locked, locked.conj())
mixed_J = gamma * locked_J + (1 - gamma) * random_J
best_partial = np.linalg.eigvalsh(mixed_J)[-1]
tree_partial = (tree[0] @ mixed_J @ tree[0].conj()).real
partial_formula = P * (1 + (N - 1) * gamma)
assert np.isclose(best_partial, partial_formula)
assert np.isclose(tree_partial, partial_formula)

# Wavelength escape: a two-coupler interferometer with one delayed arm
spacing = 100e9
delay = 1 / (2 * spacing)


def interleaver(offset):
    c = coupler(2, 0, 1, np.pi / 4)
    arm = np.diag([np.exp(-2j * np.pi * offset * delay), 1])
    return c @ arm @ c


two_colour = P * (abs(interleaver(spacing)[0, 0]) ** 2
                  + abs(interleaver(0.0)[0, 1]) ** 2)
assert np.isclose(two_colour, 2 * P)
same_colour = [incoherent_output(interleaver(f), np.full(2, P))[0]
               for f in np.linspace(0, 2 * spacing, 41)]
assert np.allclose(same_colour, P)
spacing_nm = wavelength ** 2 * spacing / const.c * 1e9

# Memory cells followed by the equal-weight adder
cell_ports = incoherent_output(tree, delivered)
memory_output = cell_ports[0]
rejected = cell_ports[1:].sum()
absorbed = (equal - delivered).sum()
assert np.isclose(memory_output, delivered.mean())
assert np.isclose(memory_output + rejected + absorbed, N * P)

# Finite averaging of independent lasers with equal centre frequencies;
# linewidth is the Lorentzian full width at half maximum
linewidth = 10e6                          # Hz


def beat_rms(window):
    x = 2 * np.pi * linewidth * window
    return np.sqrt((1 - 1 / N) * 2 * (x + np.expm1(-x)) / x ** 2)


test_window, steps, trials = 100e-9, 300, 3000
phase_step = np.sqrt(2 * np.pi * linewidth * test_window / steps)
walk = np.cumsum(phase_step * rng.normal(size=(trials, steps, N)), axis=1)
walk += rng.uniform(0, 2 * np.pi, size=(trials, 1, N))
power_trace = P * np.abs(np.exp(1j * walk) @ tree[0]) ** 2
window_mean = power_trace.mean(axis=1)
simulated_rms = window_mean.std() / P
# tolerances cover the sampling error of 3000 simulated windows
assert abs(window_mean.mean() / P - 1) < 0.04
assert abs(simulated_rms / beat_rms(test_window) - 1) < 0.06
long_window, short_window = 100e-6, 1e-9

# Sizes of neglected effects, using rough assumed device values
cross_share = 0.48
uneven = combiner_tree(N, np.arcsin(np.sqrt(cross_share)))
uneven_weights = np.abs(uneven[0]) ** 2
uneven_output = incoherent_output(uneven, delivered)[0]
assert np.isclose(incoherent_output(uneven, equal)[0], P)
stage_loss_db = 0.10
lossy_output = memory_output * 10 ** (-stage_loss_db * np.log2(N) / 10)
thermal_resistance = 1e5                  # K/W
heating = thermal_resistance * (equal - delivered).max() * 1e-3
kerr_index, mode_area, guide_length = 2.4e-19, 1e-12, 1e-3
kerr_phase = (2 * np.pi / wavelength * kerr_index
              * N * P * 1e-3 / mode_area * guide_length)
photon_energy = const.h * const.c / wavelength
photons = memory_output * 1e-3 * long_window / photon_energy
temperature = 300.0
thermal_photons = 1 / np.expm1(photon_energy / (const.k * temperature))

print(f"Number of inputs: {N}")
print(f"Wavelength: {wavelength*1e9:.0f} nm")
print(f"Photon energy: {photon_energy/const.e:.3f} eV")
print(f"Power per input: {P:.3f} mW")
print(f"Total input power: {N*P:.3f} mW")
print(f"Incoherent adder output, no cells: {mean_ports[0]:.4f} mW")
print(f"Same output on log scale: {10*np.log10(mean_ports[0]):.2f} dBm")
print(f"Rejected into other ports, no cells: {mean_ports[1:].sum():.4f} mW")
print(f"Phase-locked output, best phases: {coherent_max:.4f} mW")
print(f"Phase-locked output, worst phases: {abs(coherent_min):.4f} mW")
for size, fraction in tree_fractions.items():
    print(f"Tree with {size} inputs: fraction {fraction:.4f}, "
          f"loss {-10*np.log10(fraction):.2f} dB")
print(f"Best output of 400 absorbing devices: {largest_equal:.4f} mW")
print(f"Same devices, unequal inputs, best: {largest_unequal:.4f} mW")
print(f"Surviving coherence gamma: {gamma:.2f}")
print(f"Best fraction at this gamma: {best_partial/(N*P):.4f}")
print(f"Fraction collected by two output modes: "
      f"{mean_ports[:2].sum()/(N*P):.4f}")
print(f"Interleaver spacing: {spacing/1e9:.0f} GHz = {spacing_nm:.2f} nm")
print(f"Interleaver arm delay: {delay*1e12:.2f} ps")
print(f"Two inputs, two wavelengths, output: {two_colour:.4f} mW")
print(f"Two inputs, one wavelength, output: {same_colour[0]:.4f} mW")
print("Cell transmissions: " + ", ".join(f"{t:.2f}" for t in cell_T))
print("Powers after cells: " + ", ".join(f"{p:.3f}" for p in delivered)
      + " mW")
print(f"Total power after cells: {delivered.sum():.4f} mW")
print(f"Absorbed in cells: {absorbed:.4f} mW")
print(f"Adder output with cells: {memory_output:.4f} mW")
print(f"Rejected by adder with cells: {rejected:.4f} mW")
print(f"Laser linewidth: {linewidth/1e6:.0f} MHz")
print(f"Beat rms, {long_window*1e6:.0f} us window: "
      f"{100*beat_rms(long_window):.2f} percent")
print(f"Beat rms, {short_window*1e9:.0f} ns window: "
      f"{100*beat_rms(short_window):.1f} percent")
print(f"Beat rms, {test_window*1e9:.0f} ns, formula: "
      f"{100*beat_rms(test_window):.1f} percent")
print(f"Beat rms, {test_window*1e9:.0f} ns, simulated: "
      f"{100*simulated_rms:.1f} percent")
print(f"Assumed uneven coupler cross share: {cross_share:.2f}")
print("Uneven adder weights: "
      + ", ".join(f"{w:.4f}" for w in uneven_weights))
print(f"Uneven adder output with cells: {uneven_output:.4f} mW")
print(f"Assumed excess loss per stage: {stage_loss_db:.2f} dB")
print(f"Output with cells and excess loss: {lossy_output:.4f} mW")
print(f"Assumed cell thermal resistance: {thermal_resistance:.0e} K/W")
print(f"Largest cell heating: {heating:.1f} K")
print(f"Assumed Kerr index: {kerr_index:.1e} m2/W")
print(f"Assumed mode area: {mode_area*1e12:.1f} um2")
print(f"Assumed guide length: {guide_length*1e3:.1f} mm")
print(f"Kerr phase at total input power: {kerr_phase:.1e} rad")
print(f"Relative shot noise, {long_window*1e6:.0f} us: "
      f"{1/np.sqrt(photons):.1e}")
print(f"Thermal photons per mode at {temperature:.0f} K: "
      f"{thermal_photons:.1e}")
print("done: every assertion held")
```

Output:

```
Number of inputs: 4
Wavelength: 1550 nm
Photon energy: 0.800 eV
Power per input: 0.100 mW
Total input power: 0.400 mW
Incoherent adder output, no cells: 0.1000 mW
Same output on log scale: -10.00 dBm
Rejected into other ports, no cells: 0.3000 mW
Phase-locked output, best phases: 0.4000 mW
Phase-locked output, worst phases: 0.0000 mW
Tree with 2 inputs: fraction 0.5000, loss 3.01 dB
Tree with 4 inputs: fraction 0.2500, loss 6.02 dB
Tree with 8 inputs: fraction 0.1250, loss 9.03 dB
Tree with 16 inputs: fraction 0.0625, loss 12.04 dB
Best output of 400 absorbing devices: 0.0926 mW
Same devices, unequal inputs, best: 0.0774 mW
Surviving coherence gamma: 0.10
Best fraction at this gamma: 0.3250
Fraction collected by two output modes: 0.5000
Interleaver spacing: 100 GHz = 0.80 nm
Interleaver arm delay: 5.00 ps
Two inputs, two wavelengths, output: 0.2000 mW
Two inputs, one wavelength, output: 0.1000 mW
Cell transmissions: 0.90, 0.80, 0.70, 0.60
Powers after cells: 0.090, 0.080, 0.070, 0.060 mW
Total power after cells: 0.3000 mW
Absorbed in cells: 0.1000 mW
Adder output with cells: 0.0750 mW
Rejected by adder with cells: 0.2250 mW
Laser linewidth: 10 MHz
Beat rms, 100 us window: 1.54 percent
Beat rms, 1 ns window: 85.7 percent
Beat rms, 100 ns, formula: 44.8 percent
Beat rms, 100 ns, simulated: 44.2 percent
Assumed uneven coupler cross share: 0.48
Uneven adder weights: 0.2704, 0.2496, 0.2496, 0.2304
Uneven adder output with cells: 0.0756 mW
Assumed excess loss per stage: 0.10 dB
Output with cells and excess loss: 0.0716 mW
Assumed cell thermal resistance: 1e+05 K/W
Largest cell heating: 4.0 K
Assumed Kerr index: 2.4e-19 m2/W
Assumed mode area: 1.0 um2
Assumed guide length: 1.0 mm
Kerr phase at total input power: 3.9e-07 rad
Relative shot noise, 100 us: 4.1e-06
Thermal photons per mode at 300 K: 3.7e-14
done: every assertion held
```
